# Why Susceptibility Falls Fourfold at a First-Order Landau Transition: test program

```python
"""
Result under test: for f = a P^2/2 + b P^4/4 + c P^6/6 - E P, b < 0 < c,
the zero-field susceptibility of the nonpolar state is four times that of
the polar state at the temperature where both have equal free energy.
The total permittivity eps_b + chi falls by less than four.
P: order-parameter polarization (C/m^2), E: field (V/m), T: temperature (K),
a = a0 (T - T0), chi = (dP/dE)/eps0, eps_b: background permittivity,
g: optional coefficient of an added term g P^8/8.
SI units are used inside; engineering units are printed.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0, k as kB, e as qe
from scipy.optimize import brentq, minimize_scalar


def energy(P, a, b, c, g=0.0):
    return a*P**2/2 + b*P**4/4 + c*P**6/6 + g*P**8/8


def stationary(E, a, b, c, g=0.0):
    """All real solutions P of the equation of state at field E."""
    roots = np.roots([g, 0, c, 0, b, 0, a, -E])
    return np.sort(roots[np.abs(roots.imag) < 1e-9].real)


def follow(E, start, coef):
    """Solution at field E that lies nearest to the starting state."""
    roots = stationary(E, *coef)
    return roots[np.argmin(np.abs(roots - start))]


def chi_from_field(start, coef, dE=1e4):
    """Susceptibility from the change of P under a small applied field."""
    return (follow(dE, start, coef) - follow(-dE, start, coef))/(2*dE*eps0)


def depth(a, b, c, g=0.0):
    """Lowest f/P^2 over polar states; zero at coexistence."""
    best = minimize_scalar(lambda u: b*u/4 + c*u**2/6 + g*u**3/8,
                           bounds=(0, 0.2), method="bounded",
                           options={"xatol": 1e-12})
    return a/2 + best.fun


def coexistence_ratio(b, c, g=0.0):
    """Coexistence a, polar P and chi ratio, all found numerically."""
    a = -2*depth(0.0, b, c, g)
    P = stationary(0.0, a, b, c, g)[-1]
    coef = (a, b, c, g)
    return a, P, chi_from_field(0.0, coef)/chi_from_field(P, coef)


# Model inputs: round numbers in the rough range of hafnia-zirconia films
Tc, T0 = 600.0, 400.0
Pc, chi_in, eps_b = 0.15, 20.0, 20.0
thickness = 10e-9
ac = 1/(eps0*chi_in)
a0 = ac/(Tc - T0)
b = -4*ac/Pc**2
c = 3*ac/Pc**4


def coef_at(T):
    return (a0*(T - T0), b, c)


# Coexistence and factor four for the example, from minimization and fields
Tc_num = brentq(lambda T: depth(*coef_at(T)), T0, 750.0, xtol=1e-10)
P_num = stationary(0.0, *coef_at(Tc_num))[-1]
chi_n = chi_from_field(0.0, coef_at(Tc_num))
chi_p = chi_from_field(P_num, coef_at(Tc_num))
assert abs(Tc_num - Tc) < 1e-5
assert abs(P_num/Pc - 1) < 1e-6
assert abs(chi_n/chi_p - 4) < 1e-5

# Universality over coefficients, with the closed forms for a and P
rng = np.random.default_rng(4)
ratios = []
for _ in range(20):
    bt, ct = b*rng.uniform(0.5, 2), c*rng.uniform(0.5, 2)
    at, Pt, rt = coexistence_ratio(bt, ct)
    assert abs(at/(3*bt**2/(16*ct)) - 1) < 1e-7
    assert abs(Pt**2/(-3*bt/(4*ct)) - 1) < 1e-6
    ratios.append(rt)
assert max(abs(r - 4) for r in ratios) < 1e-4


# A temperature-dependent b moves the transition but not the ratio
def coef_bT(T):
    return (a0*(T - T0), b*(1 + 1e-3*(T - 550)), c)


T_bT = brentq(lambda T: depth(*coef_bT(T)), T0, 750.0, xtol=1e-10)
P_bT = stationary(0.0, *coef_bT(T_bT))[-1]
ratio_bT = chi_from_field(0.0, coef_bT(T_bT))/chi_from_field(P_bT, coef_bT(T_bT))
assert abs(T_bT - Tc) > 5 and abs(ratio_bT - 4) < 1e-4

# Factored form of the energy at the numerically found coexistence
grid = np.linspace(-1.3*Pc, 1.3*Pc, 301)
factored = c/6*grid**2*(grid**2 - P_num**2)**2
direct = energy(grid, *coef_at(Tc_num))
assert np.max(np.abs(factored - direct)) < 1e-6*np.max(direct)


# Cause of the four: distance to the third well, moved to -s
def second_difference(fun, x, h=1e-3):
    return (fun(x + h) - 2*fun(x) + fun(x - h))/h**2


third_well = {}
for s in (1.0, 2.0, 5.0):
    def three_wells(x, s=s):
        return (x*(x - 1)*(x + s))**2
    third_well[s] = (second_difference(three_wells, 1.0)
                     / second_difference(three_wells, 0.0))
    assert abs(third_well[s] - ((1 + s)/s)**2) < 1e-4

# Two-three-four polynomial, no third well: coexistence by minimization
m = minimize_scalar(lambda x: -x/3 + x**2/4, bounds=(0, 2), method="bounded",
                    options={"xatol": 1e-12})


def cubic_energy(x):
    return -m.fun*x**2 - x**3/3 + x**4/4


ratio_234 = second_difference(cubic_energy, m.x)/second_difference(cubic_energy, 0.0)
assert abs(ratio_234 - 1) < 1e-4

# Eighth-order term: one tenth of the sixth-order energy at Pc
g8 = 0.1*(c/6)*8/Pc**2
_, P8, ratio8 = coexistence_ratio(b, c, g8)
assert abs(ratio8 - 4*(1 + 3*g8*P8**2/(4*c + 6*g8*P8**2))) < 1e-4


# Slope of the polar inverse susceptibility and limit of superheating
def polar_state(T):
    coef = coef_at(T)
    P = stationary(0.0, *coef)[-1]
    return P, chi_from_field(P, coef)


slope = (1/polar_state(Tc + 0.2)[1] - 1/polar_state(Tc - 0.2)[1])/(0.4*eps0*a0)
assert abs(slope + 8) < 1e-2
a_top = -minimize_scalar(lambda u: b*u + c*u**2, bounds=(0, 0.2),
                         method="bounded", options={"xatol": 1e-12}).fun
T_top = T0 + a_top/a0
assert abs(T_top - (Tc + (Tc - T0)/3)) < 1e-5

# Ratio off equilibrium: above four when undercooled, below when superheated
off = []
for T in (450.0, 500.0, 550.0, 650.0):
    cn = chi_from_field(0.0, coef_at(T))
    cp = polar_state(T)[1]
    off.append((T, cn, cp, cn/cp))
    assert (cn/cp > 4) == (T < Tc)

# Barrier and latent heat
barrier = np.max(energy(np.linspace(0, Pc, 20001), *coef_at(Tc)))
assert abs(barrier/(2*ac*Pc**2/27) - 1) < 1e-6


def polar_energy(T):
    return energy(polar_state(T)[0], *coef_at(T))


latent = Tc*(polar_energy(Tc + 0.1) - polar_energy(Tc - 0.1))/0.2
assert abs(latent/(Tc*a0*Pc**2/2) - 1) < 1e-4

# Adiabatic response: follow the isentrope C ln T - a0 P^2/2 = constant
heat_capacity, conductivity = 2.7e6, 1.0


def isentropic_field(P):
    T = Tc*np.exp(a0*(P**2 - Pc**2)/(2*heat_capacity))
    return a0*(T - T0)*P + b*P**3 + c*P**5


h = 1e-5
stiff_S = (isentropic_field(Pc + h) - isentropic_field(Pc - h))/(2*h)
assert abs(stiff_S/(4*ac + Tc*a0**2*Pc**2/heat_capacity) - 1) < 1e-5
ratio_S = stiff_S/ac
thermal_time = thickness**2*heat_capacity/conductivity

# Finite probe voltage and the field that destabilizes the nonpolar state
probe_V = 0.05
probe_E = probe_V/thickness
ratio_probe = (chi_from_field(0.0, coef_at(Tc), probe_E)
               / chi_from_field(Pc, coef_at(Tc), probe_E))
Pg = np.linspace(0, Pc/np.sqrt(3), 20001)
E_limit = np.max(ac*Pg + b*Pg**3 + c*Pg**5)
assert probe_E < 0.1*E_limit


# Thermal fluctuations of the uniform polarization of one grain
def thermal_chi(low, high, volume):
    P = np.linspace(low, high, 200001)
    w = np.exp(-volume*energy(P, *coef_at(Tc))/(kB*Tc))
    mean = np.sum(w*P)/np.sum(w)
    return volume*np.sum(w*(P - mean)**2)/np.sum(w)/(kB*Tc*eps0)


top = Pc/np.sqrt(3)
grain = thickness**3
ratio_grain = thermal_chi(-top, top, grain)/thermal_chi(top, 2*Pc, grain)
ratio_large = (thermal_chi(-top, top, 100*grain)
               / thermal_chi(top, 2*Pc, 100*grain))
assert abs(ratio_large - 4) < 1e-3
assert abs(ratio_large - 4) < 0.1*abs(ratio_grain - 4)

# Interfacial layer with shorted electrodes: depolarizing field from
# continuity of D and zero total voltage, for unit polarization
d_i, eps_i = 0.5e-9, 30.0
matrix = np.array([[eps0*eps_b, -eps0*eps_i], [thickness, d_i]])
scale = np.array([eps0, thickness])
E_film = np.linalg.solve(matrix/scale[:, None], np.array([-1.0, 0.0])/scale)[0]
k_dep = -E_film
assert abs(k_dep*eps0*(eps_b + eps_i*thickness/d_i) - 1) < 1e-10
T_layer = brentq(lambda T: depth(a0*(T - T0) + k_dep, b, c), 350.0, 750.0)
P_layer = stationary(0.0, a0*(T_layer - T0) + k_dep, b, c)[-1]


def stack_permittivity(P):
    """Effective permittivity of film plus layer from series capacitances."""
    stiffness = a0*(T_layer - T0) + 3*b*P**2 + 5*c*P**4
    film = eps_b + 1/(eps0*stiffness)
    return (thickness + d_i)/(thickness/film + d_i/eps_i)


ratio_layer = stack_permittivity(0.0)/stack_permittivity(P_layer)

# Total permittivity, partial transformation and room temperature
eps_n, eps_p = eps_b + chi_n, eps_b + chi_p
assert eps_n/eps_p < 4
ratio_half = eps_n/(0.5*eps_n + 0.5*eps_p)
P300, chi300 = polar_state(300.0)

print(f"Input Tc, T0: {Tc:.0f}, {T0:.0f} K")
print(f"Input Pc: {Pc*100:.1f} uC/cm2")
print(f"Input nonpolar chi at Tc, eps_b: {chi_in:.1f}, {eps_b:.1f}")
print(f"Film thickness: {thickness*1e9:.1f} nm")
print(f"a0: {a0:.4e} V m/(C K)")
print(f"a at Tc: {ac:.4e} V m/C")
print(f"b: {b:.4e} V m^5/C^3")
print(f"c: {c:.4e} V m^9/C^5")
print(f"Tc found by minimization: {Tc_num:.4f} K")
print(f"Pc found from equation of state: {P_num*100:.4f} uC/cm2")
print(f"chi nonpolar, polar at Tc: {chi_n:.4f}, {chi_p:.4f}")
print(f"chi ratio at Tc: {chi_n/chi_p:.6f}")
print(f"chi ratio, 20 random b,c: {min(ratios):.5f} to {max(ratios):.5f}")
print(f"b(T) case: Tc {T_bT:.2f} K, chi ratio {ratio_bT:.5f}")
print(f"Total permittivity nonpolar, polar: {eps_n:.2f}, {eps_p:.2f}")
print(f"Total permittivity ratio: {eps_n/eps_p:.3f}")
for s, r in third_well.items():
    print(f"Third well at -{s:.0f} Pc: curvature ratio {r:.4f}")
print(f"Two-three-four polynomial: ratio {ratio_234:.4f}")
print(f"Eighth-order term, 10% of sixth at Pc: ratio {ratio8:.3f}")
print(f"Polar inverse-chi slope / nonpolar slope: {slope:.3f}")
print(f"Superheating limit of polar state: {T_top:.2f} K")
for T, cn, cp, r in off:
    print(f"At {T:.0f} K: chi nonpolar {cn:.2f}, polar {cp:.2f}, ratio {r:.2f}; "
          f"total ratio {(eps_b + cn)/(eps_b + cp):.2f}")
print(f"At 300 K: P {P300*100:.2f} uC/cm2, chi {chi300:.2f}, "
      f"total {eps_b + chi300:.2f}")
print(f"Barrier at Tc: {barrier*1e-6:.2f} J/cm3")
print(f"Uniform barrier of (10 nm)^3 grain: {barrier*grain/qe:.1f} eV")
print(f"kT at Tc: {kB*Tc/qe:.4f} eV")
print(f"Latent heat: {latent*1e-6:.1f} J/cm3")
print(f"Input heat capacity: {heat_capacity*1e-6:.1f} J/(cm3 K)")
print(f"Input thermal conductivity: {conductivity:.1f} W/(m K)")
print(f"Adiabatic chi ratio: {ratio_S:.3f}")
print(f"Heat diffusion time across film: {thermal_time*1e9:.2f} ns")
print(f"Probe: {probe_V*1e3:.0f} mV, {probe_E*1e-8:.3f} MV/cm")
print(f"chi ratio at finite probe field: {ratio_probe:.5f}")
print(f"Field destabilizing nonpolar state: {E_limit*1e-8:.2f} MV/cm")
print(f"chi ratio with grain fluctuations: {ratio_grain:.4f}")
print(f"Input interfacial layer: {d_i*1e9:.1f} nm, permittivity {eps_i:.0f}")
print(f"Tc shift by interfacial layer: {T_layer - Tc:.2f} K")
print(f"Total ratio with interfacial layer: {ratio_layer:.3f}")
print(f"Total ratio if half the area transforms, walls fixed: {ratio_half:.3f}")
print("verified")
```

Output:

```
Input Tc, T0: 600, 400 K
Input Pc: 15.0 uC/cm2
Input nonpolar chi at Tc, eps_b: 20.0, 20.0
Film thickness: 10.0 nm
a0: 2.8235e+07 V m/(C K)
a at Tc: 5.6470e+09 V m/C
b: -1.0039e+12 V m^5/C^3
c: 3.3464e+13 V m^9/C^5
Tc found by minimization: 600.0000 K
Pc found from equation of state: 15.0000 uC/cm2
chi nonpolar, polar at Tc: 20.0000, 5.0000
chi ratio at Tc: 4.000000
chi ratio, 20 random b,c: 4.00000 to 4.00000
b(T) case: Tc 635.79 K, chi ratio 4.00000
Total permittivity nonpolar, polar: 40.00, 25.00
Total permittivity ratio: 1.600
Third well at -1 Pc: curvature ratio 4.0000
Third well at -2 Pc: curvature ratio 2.2500
Third well at -5 Pc: curvature ratio 1.4400
Two-three-four polynomial: ratio 1.0000
Eighth-order term, 10% of sixth at Pc: ratio 4.300
Polar inverse-chi slope / nonpolar slope: -8.000
Superheating limit of polar state: 666.67 K
At 450 K: chi nonpolar 80.00, polar 2.19, ratio 36.56; total ratio 4.51
At 500 K: chi nonpolar 40.00, polar 2.65, ratio 15.10; total ratio 2.65
At 550 K: chi nonpolar 26.67, polar 3.41, ratio 7.81; total ratio 1.99
At 650 K: chi nonpolar 16.00, polar 12.00, ratio 1.33; total ratio 1.12
At 300 K: P 18.05 uC/cm2, chi 1.47, total 21.47
Barrier at Tc: 9.41 J/cm3
Uniform barrier of (10 nm)^3 grain: 58.7 eV
kT at Tc: 0.0517 eV
Latent heat: 190.6 J/cm3
Input heat capacity: 2.7 J/(cm3 K)
Input thermal conductivity: 1.0 W/(m K)
Adiabatic chi ratio: 4.706
Heat diffusion time across film: 0.27 ns
Probe: 50 mV, 0.050 MV/cm
chi ratio at finite probe field: 4.00026
Field destabilizing nonpolar state: 1.69 MV/cm
chi ratio with grain fluctuations: 3.9991
Input interfacial layer: 0.5 nm, permittivity 30
Tc shift by interfacial layer: -6.45 K
Total ratio with interfacial layer: 1.584
Total ratio if half the area transforms, walls fixed: 1.231
verified
```
